# Why a longer median lifetime can hide more early failures: verification in Python

```python
# Result under test: of two Weibull lifetime distributions, the one with the
# longer median (A) has MORE early failures than the other (B) exactly when
# its Weibull slope is smaller; the curves then cross once below the median.
# Symbols: F = fraction failed, y = -ln(1-F), median = time at F = 1/2,
# slope = Weibull shape parameter, R = median_A / median_B.
# Model parameters are round values in the rough regime of thin SiO2-based
# gate stacks; they are not measurements of a particular device.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy.stats import weibull_min, gamma as gamma_dist

rng = np.random.default_rng(12345)
LN2 = np.log(2.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def weibull(median, slope):
    return weibull_min(slope, scale=median / LN2 ** (1 / slope))


def life_at(y, median, slope):
    return median * (y / LN2) ** (1 / slope)


def crossing(med_a, med_b, slope_a, slope_b):
    ratio = med_a / med_b
    y = LN2 * ratio ** (-slope_a * slope_b / (slope_b - slope_a))
    return y, med_a * ratio ** (-slope_b / (slope_b - slope_a))


# ---------- inputs ----------
names = ("A", "B")
medians = (2000.0, 1000.0)            # s, at stress
missing_traps = (2, 4)                # cells to be filled in a column
trap_power = 0.6                      # growth exponent of trap filling
slopes = tuple(trap_power * n for n in missing_traps)
cap_area_um2 = 100.0
chip_area_cm2 = 0.01
K = chip_area_cm2 * 1e8 / cap_area_um2
v_stress, v_use, v_exponent = 1.8, 1.0, 35.0
target_fraction = 1e-4
ten_years = 10 * const.Julian_year
dists = [weibull(m, b) for m, b in zip(medians, slopes)]

for name, m, b in zip(names, medians, slopes):
    show(f"{name} median at stress", m, "s")
    show(f"{name} Weibull slope", b)

# ---------- crossing: formula against root search ----------
y_x, t_x = crossing(*medians, *slopes)
F_x = -np.expm1(-y_x)
root = brentq(lambda t: dists[0].cdf(t) - dists[1].cdf(t), 1.0, 1000.0)
assert abs(root / t_x - 1) < 1e-8
assert abs(dists[0].cdf(root) - F_x) < 1e-8
show("Crossing time", t_x, "s")
show("Crossing y", y_x)
show("Crossing percentile", 100 * F_x, "%")

# Reversal below the median if and only if the slope of A is smaller
percentiles = np.geomspace(1e-9, 0.499, 4000)
for ratio in (1.1, 2.0, 5.0):
    for sa in (0.8, 1.2, 1.8, 2.7):
        for sb in (0.8, 1.2, 1.8, 2.7):
            a_worse = (weibull(ratio, sa).ppf(percentiles)
                       < weibull(1.0, sb).ppf(percentiles))
            changes = np.count_nonzero(a_worse[1:] != a_worse[:-1])
            assert a_worse.any() == (sa < sb)
            assert changes == (1 if sa < sb else 0)
            if sa < sb:
                assert a_worse[0] and not a_worse[-1]

# ---------- percentile lives, early failures and means ----------
for name, m, b, d in zip(names, medians, slopes, dists):
    mean_formula = m * LN2 ** (-1 / b) * gamma(1 + 1 / b)
    mean_quad = quad(d.sf, 0, 40 * m, limit=300, points=[m, 5 * m])[0]
    assert abs(mean_quad / mean_formula - 1) < 1e-6
    show(f"{name} mean life", mean_quad, "s")
    show(f"{name} failed by 100 s, per 1000", 1000 * d.cdf(100.0))
    show(f"{name} failed by 1000 s, per 1000", 1000 * d.cdf(1000.0))
    for p in (0.01, 1e-4):
        t_p = life_at(-np.log1p(-p), m, b)
        assert abs(d.cdf(t_p) / p - 1) < 1e-8
        show(f"{name} life at {100 * p:g} % failed", t_p, "s")

# ---------- origin of the slope: simulated trap creation ----------
columns, devices = 500, 4000
for n in missing_traps:
    cell_times = rng.weibull(trap_power, size=(devices, columns, n))
    device_times = cell_times.max(axis=2).min(axis=1)
    for F in (0.1, 0.5):
        fill = (-np.expm1(np.log1p(-F) / columns)) ** (1 / n)
        t = (-np.log1p(-fill)) ** (1 / trap_power)
        assert abs(np.mean(device_times <= t) - F) < 0.035
    del cell_times

cell_nm = 0.5
N_columns = cap_area_um2 * 1e6 / cell_nm ** 2
show("Columns in a test capacitor", N_columns)
for name, n, b in zip(names, missing_traps, slopes):
    filling = (LN2 / N_columns) ** (1 / n)

    def exact_y(relative_time):
        load = filling * relative_time ** trap_power
        return -N_columns * np.log1p(-(-np.expm1(-load)) ** n)

    slope_seen = np.log(exact_y(1.0) / exact_y(0.1)) / np.log(10.0)
    assert abs(slope_seen / b - 1) < 0.01
    show(f"{name} trap filling at median", 100 * filling, "%", 3)
    show(f"{name} error of y from filling",
         100 * (exact_y(1.0) / LN2 - 1), "%", 2)

# ---------- area scaling: simulated weakest link ----------
chip_samples = 20000
simulated = []
for m, b, d in zip(medians, slopes, dists):
    first = d.rvs(size=(chip_samples, 50), random_state=rng).min(axis=1)
    assert abs(np.median(first) / (m * 50 ** (-1 / b)) - 1) < 0.04
    simulated.append(np.median(first))
assert simulated[0] < simulated[1]    # medians have changed order
failed = [np.mean(d.rvs(size=(chip_samples, 5), random_state=rng)
                  .min(axis=1) <= t_x) for d in dists]
assert abs(failed[0] - failed[1]) < 0.02   # crossing time has not moved
assert abs(failed[0] + np.expm1(-5 * y_x)) < 0.02
show("Area at which medians tie", cap_area_um2 * LN2 / y_x, "um2")
show("Chip area / capacitor area", K)

# ---------- chip at use voltage ----------
acceleration = (v_stress / v_use) ** v_exponent
y_target = -np.log1p(-target_fraction)
show("Voltage acceleration factor", acceleration, "", 3)
chip_life = []
chip_failed = []
for name, m, b, d in zip(names, medians, slopes, dists):
    t_formula = life_at(y_target / K, m, b)
    log_root = brentq(lambda u: -np.expm1(K * d.logsf(np.exp(u)))
                      - target_fraction, np.log(1e-8), np.log(1e4),
                      xtol=1e-12)
    assert abs(np.exp(log_root) / t_formula - 1) < 1e-6
    chip_life.append(t_formula)
    chip_failed.append(-np.expm1(K * d.logsf(ten_years / acceleration)))
    show(f"{name} chip median at stress", m * K ** (-1 / b), "s")
    show(f"{name} chip 100 ppm life, stress", t_formula, "s")
    show(f"{name} chip 100 ppm life, use",
         t_formula * acceleration / const.Julian_year, "years", 3)
    show(f"{name} chips failed in 10 years", 1e6 * chip_failed[-1], "ppm", 3)
life_ratio = chip_life[1] / chip_life[0]
assert life_ratio > 1
show("B/A ratio of chip 100 ppm lives", life_ratio, "", 3)

# ---------- size of neglected effects ----------
# Field in a 1 nm SiO2 layer in series with 2 nm of high-k film
eot_nm = 1.0 + 2.0 * 3.9 / 20.0
show("SiO2 field at stress", 10 * v_stress / eot_nm, "MV/cm", 3)
show("SiO2 field at use", 10 * v_use / eot_nm, "MV/cm", 3)

# Exponential voltage law with the same local slope at the stress voltage;
# the exponent excess printed last belongs to the power law instead
exp_acceleration = np.exp(v_exponent / v_stress * (v_stress - v_use))
show("Life cut by exponential V law", acceleration / exp_acceleration,
     "times", 3)
show("B 100 ppm life, exponential V law",
     chip_life[1] * exp_acceleration / const.Julian_year, "years", 2)
show("Exponent excess of A to tie with B",
     np.log(life_ratio) / np.log(v_stress / v_use), "", 3)

# Use at 85 C in place of 125 C
k_eV = const.k / const.e
inverse_kT_gap = (1 / const.convert_temperature(85, "C", "K")
                  - 1 / const.convert_temperature(125, "C", "K")) / k_eV
show("Life gain at 85 C for 0.6 eV", np.exp(0.6 * inverse_kT_gap),
     "times", 3)
show("Ratio change per 0.1 eV mismatch", np.exp(0.1 * inverse_kT_gap),
     "times", 3)

# Clustering: each device has a gamma-distributed rate of mean one.
# The life factors hold the median and the underlying slope fixed; a Weibull
# fit to clustered data returns a smaller slope, which is not treated here.
cluster = 1.0
for y in (0.01, 1.0):
    averaged = quad(lambda g: gamma_dist.pdf(g, cluster, scale=1 / cluster)
                    * np.exp(-g * y), 0, np.inf)[0]
    assert abs(averaged - (1 + y / cluster) ** (-cluster)) < 1e-7
y_half = cluster * (2 ** (1 / cluster) - 1)
y_low = cluster * ((1 - target_fraction) ** (-1 / cluster) - 1)
for name, b in zip(names, slopes):
    factor = ((y_low / y_half) / (y_target / LN2)) ** (1 / b)
    show(f"{name} life factor from clustering", factor, "", 3)

# Extrinsic defects that kill early: density that uses up the part of the
# ppm budget left over by B's wear
assert chip_failed[1] < target_fraction
show("Extrinsic density B can bear",
     (target_fraction - chip_failed[1]) / chip_area_cm2, "per cm2", 2)

# Sampling error: maximum-likelihood fits to 100 capacitors, repeated
sample_size, studies = 100, 2000
estimates = []
for name, d, b in zip(names, dists, slopes):
    log_t = np.log(d.rvs(size=(studies, sample_size), random_state=rng))
    top = log_t.max(axis=1, keepdims=True)
    low, high = np.full(studies, 0.3 * b), np.full(studies, 3.0 * b)
    for _ in range(40):
        mid = 0.5 * (low + high)
        weight = np.exp(mid[:, None] * (log_t - top))
        score = ((weight * log_t).sum(axis=1) / weight.sum(axis=1)
                 - 1 / mid - log_t.mean(axis=1))
        high = np.where(score > 0, mid, high)
        low = np.where(score > 0, low, mid)
    fit = 0.5 * (low + high)
    weight = np.exp(fit[:, None] * (log_t - top))
    log_scale = top[:, 0] + np.log(weight.mean(axis=1)) / fit
    log_life = log_scale + np.log(y_target / K) / fit
    spread = log_life.std()
    large_sample = np.sqrt((1 + 6 / np.pi ** 2 * (
        1 - np.euler_gamma + np.log(y_target / K)) ** 2) / sample_size) / b
    assert abs(spread / large_sample - 1) < 0.08
    estimates.append(log_life)
    show(f"{name} one-sigma factor of fitted life", np.exp(spread), "", 3)
wrong_rank = np.mean(estimates[0] > estimates[1])
assert wrong_rank < 0.01
show("Studies ranking A above B", 100 * wrong_rank, "%", 2)
below_target = np.mean(estimates[1] + np.log(acceleration)
                       < np.log(ten_years))
show("Studies putting B below 10 years", 100 * below_target, "%", 2)

print("verified")
```

Output:

```
A median at stress: 2000 s
A Weibull slope: 1.2
B median at stress: 1000 s
B Weibull slope: 2.4
Crossing time: 500 s
Crossing y: 0.1313
Crossing percentile: 12.31 %
A mean life: 2553 s
A failed by 100 s, per 1000: 18.86
A failed by 1000 s, per 1000: 260.4
A life at 1 % failed: 58.73 s
A life at 0.01 % failed: 1.26 s
B mean life: 1033 s
B failed by 100 s, per 1000: 2.756
B failed by 1000 s, per 1000: 500
B life at 1 % failed: 171.4 s
B life at 0.01 % failed: 25.1 s
Columns in a test capacitor: 4e+08
A trap filling at median: 0.00416 %
A error of y from filling: -0.0042 %
B trap filling at median: 0.645 %
B error of y from filling: -1.3 %
Area at which medians tie: 527.8 um2
Chip area / capacitor area: 1e+04
Voltage acceleration factor: 8.6e+08
A chip median at stress: 0.9283 s
A chip 100 ppm life, stress: 0.0005848 s
A chip 100 ppm life, use: 0.0159 years
A chips failed in 10 years: 2.04e+05 ppm
B chip median at stress: 21.54 s
B chip 100 ppm life, stress: 0.5408 s
B chip 100 ppm life, use: 14.7 years
B chips failed in 10 years: 39.4 ppm
B/A ratio of chip 100 ppm lives: 925
SiO2 field at stress: 12.9 MV/cm
SiO2 field at use: 7.19 MV/cm
Life cut by exponential V law: 151 times
B 100 ppm life, exponential V law: 0.098 years
Exponent excess of A to tie with B: 11.6
Life gain at 85 C for 0.6 eV: 7.05 times
Ratio change per 0.1 eV mismatch: 1.38 times
A life factor from clustering: 0.737
B life factor from clustering: 0.858
Extrinsic density B can bear: 0.0061 per cm2
A one-sigma factor of fitted life: 3.42
B one-sigma factor of fitted life: 1.87
Studies ranking A above B: 0 %
Studies putting B below 10 years: 25 %
verified
```
